# Barrett's Susceptibility and the Quantum Threshold for Ferroelectric Order: verification in Python

```python
# Result under test: Barrett's susceptibility of a quantum paraelectric,
#   chi = C / (theta - T0),  theta = (T1/2) coth(T1/(2T)),
# and the absence of polar order in the Gaussian theory when
# T1 > 2 T0, for sites with
#   H = p^2/2m + k x^2/2 + b x^4/4, mean-field coupling J, 0 < k < J.
# kB T1 = hbar sqrt(J/m),  kB T0 = J (J-k)/(3b).
# Reduced units: J = m = hbar = kB = 1, so T1 = 1 and lengths are in
# sqrt(hbar/(m Omega)), Omega = sqrt(J/m).
# softness a = (J-k)/J, so k = 1-a and b = a/(3 T0).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import i0e, xlogy


def theta(T):
    return 0.5 / np.tanh(0.5 / T)


def variance(K, T):
    w = np.sqrt(K)
    return 0.5 / (w * np.tanh(0.5 * w / T))


def gaussian_stiffness(k, b, T, mean_sq=0.0):
    return brentq(lambda K: K - k - 3*b*(mean_sq + variance(K, T)),
                  1e-6, 1e3, xtol=1e-13)


# Variational free energy from explicit matrices of the trial state
NTRIAL = 64
LOWER = np.diag(np.sqrt(np.arange(1.0, NTRIAL)), 1)
SUM = LOWER + LOWER.T
DIFF = LOWER.T - LOWER
P2_DIAG = -np.diag(DIFF @ DIFF)
LEVELS = np.arange(NTRIAL)


def trial_free_energy(w, mean, k, b, T):
    X = SUM / np.sqrt(2*w) + mean*np.eye(NTRIAL)
    X2 = X @ X
    x4_diag = np.sum(X2 * X2, axis=1)
    energy = w*P2_DIAG/4 + k*np.diag(X2)/2 + b*x4_diag/4
    p = np.exp(-w*LEVELS/T)
    p /= p.sum()
    return p @ energy + T*np.sum(xlogy(p, p)) - mean**2/2


def best_free_energy(mean, k, b, T):
    return minimize_scalar(trial_free_energy, bounds=(0.7, 5.0),
                           args=(mean, k, b, T), method='bounded',
                           options={'xatol': 1e-9}).fun


def polar_minimum(k, b, T):
    means = np.arange(0.0, 2.01, 0.05)
    F = np.array([best_free_energy(x, k, b, T) for x in means])
    return means[np.argmin(F)]


# Exact single-site quantum mechanics in an oscillator basis
def site_matrices(k, b, n):
    big = n + 8
    w = 1.5
    low = np.diag(np.sqrt(np.arange(1.0, big)), 1)
    X = (low + low.T) / np.sqrt(2*w)
    D = low.T - low
    X2 = X @ X
    H = -w*(D @ D)/4 + k*X2/2 + b*(X2 @ X2)/4
    return H[:n, :n], X[:n, :n]


def exact_stiffness(k, b, T, n=160, force=1e-3):
    H, X = site_matrices(k, b, n)
    E, V = np.linalg.eigh(H - force*X)
    p = np.exp(-(E - E[0])/T)
    p /= p.sum()
    return force / (p @ np.sum(V*(X @ V), axis=0))


# Test: curvature of the minimized free energy equals K - J
for k, b, T in [(0.75, 0.18, 0.05), (0.75, 0.18, 0.6), (0.9, 0.1, 0.4)]:
    F0 = best_free_energy(0.0, k, b, T)
    D1, D2 = [2*(best_free_energy(d, k, b, T) - F0)/d**2
              for d in (0.03, 0.06)]
    curvature = (4*D1 - D2)/3
    assert abs(curvature - gaussian_stiffness(k, b, T) + 1) < 1e-5
    E = np.linalg.eigvalsh(site_matrices(k, b, 120)[0])
    F_exact = E[0] - T*np.log(np.sum(np.exp(-(E - E[0])/T)))
    assert F0 > F_exact

# Test: the Gaussian stiffness errs only at second order in b
err = [gaussian_stiffness(0.8, b, 0.5) - exact_stiffness(0.8, b, 0.5)
       for b in (0.01, 0.005)]
err_ratio = err[0]/err[1]
assert 3.6 < err_ratio < 4.1

# Test: global search for polar states on both sides of T1 = 2 T0
a_test = 0.25
for T in (0.02, 0.3, 1.0):
    assert polar_minimum(1 - a_test, a_test*2.1/3, T) == 0
order_below = polar_minimum(1 - a_test, a_test*1.9/3, 0.02)
assert order_below > 0
T0_test = 0.8
Tc_test = 1/(2*np.arctanh(1/(2*T0_test)))
b_test = a_test/(3*T0_test)
assert polar_minimum(1 - a_test, b_test, 0.95*Tc_test) > 0
assert polar_minimum(1 - a_test, b_test, 1.05*Tc_test) == 0
# A double-well site (k < 0) can order although T1 > 2 T0
double_well = polar_minimum(-0.5, 1.5*2.02/3, 0.02)
assert double_well > 0


# Exact mean-field threshold T1/T0 at zero temperature
def exact_threshold(a):
    return brentq(lambda R: exact_stiffness(1-a, a*R/3, 0.01, 100) - 1,
                  1.5, 3.5, xtol=1e-10)


# Exact classical mean-field Curie temperature in units of T0
def classical_curie(a):
    k, b = 1 - a, a/3

    def excess(T):
        def weight(x):
            return np.exp(-(k*x*x/2 + b*x**4/4)/T)
        top = quad(lambda x: x*x*weight(x), 0, 15)[0]
        return top/quad(weight, 0, 15)[0]/T - 1
    return brentq(excess, 0.5, 2.0)


R_small = [exact_threshold(a) for a in (0.02, 0.04)]
assert abs(R_small[0] - 2) < 0.02
assert abs((R_small[1] - 2)/(R_small[0] - 2) - 2) < 0.1
cl_small = [classical_curie(a) for a in (0.02, 0.04)]
assert abs(cl_small[0] - 1) < 0.03
assert abs((cl_small[1] - 1)/(cl_small[0] - 1) - 2) < 0.15

# Worked example: rough values in the regime of strontium titanate
T1, T0, C = 80.0, 36.0, 8.0e4          # K
Z, mass_u, edge_nm = 7.0, 24.0, 0.39
mass = mass_u*sc.atomic_mass
charge = Z*sc.e
volume = (edge_nm*1e-9)**3
Omega = sc.k*T1/sc.hbar
J = mass*Omega**2
scale = charge**2/(volume*sc.epsilon_0*J)
a = scale*T0/C
k_si = J*(1 - a)
b_si = J*(J - k_si)/(3*sc.k*T0)
length = np.sqrt(sc.hbar/(mass*Omega))
t0 = T0/T1
k, b = 1 - a, a/(3*t0)
assert 0 < k < 1
assert polar_minimum(k, b, 0.05) == 0


# Independent sinc-grid calculation in SI units
def grid_softness(mass_factor, T):
    m = mass*mass_factor
    dx = 0.2*length
    i = np.arange(-40, 41)
    x = i*dx
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    kin = np.where(d == 0, np.pi**2/6, sign/safe**2)
    kin = kin*sc.hbar**2/(m*dx*dx)
    force = 1e-3*J*length
    V = k_si*x**2/2 + b_si*x**4/4 - force*x
    E, U = np.linalg.eigh((kin + np.diag(V))/sc.k)
    p = np.exp(-(E - E[0])/T)
    p /= p.sum()
    mean = p @ ((U**2).T @ x)
    field = (force - J*mean)/charge
    return field*charge/(J*mean), charge*mean/(
        volume*sc.epsilon_0*field)


temps = [4.0, 20.0, 40.0, 80.0, 150.0, 300.0]
rows = []
for T in temps:
    t = T/T1
    th = T1*theta(t)
    chi_b = C/(th - T0)
    chi_g = scale/(gaussian_stiffness(k, b, t) - 1)
    chi_e = scale/(exact_stiffness(k, b, t) - 1)
    slope = (variance(1 + 1e-5, t) - variance(1 - 1e-5, t))/2e-5
    s = -3*b*slope
    assert chi_b <= chi_g <= chi_b*(1 + s)
    rows.append((T, th, chi_b, chi_g, chi_e, s))
chi_e4 = rows[0][4]
chi_grid = grid_softness(1.0, 4.0)[1]
assert chi_e4 > 0 and abs(chi_grid/chi_e4 - 1) < 1e-3
basis_shift = max(abs((exact_stiffness(k, b, T/T1, 120) - 1) /
                      (exact_stiffness(k, b, T/T1, 160) - 1) - 1)
                  for T in temps)
assert basis_shift < 1e-4
# Site response falls with force, so no jump to a polar state
stiff = [exact_stiffness(k, b, 0.05, 160, f)
         for f in (0.001, 0.1, 0.3, 0.6, 1.0, 2.0)]
assert np.all(np.diff(stiff) > 0)

# Mass at which order returns; the potential is left unchanged
mass_gauss = (T1/(2*T0))**2
mass_exact = brentq(lambda f: grid_softness(f, 1.0)[0], 1.0, 2.0)
R_exact = exact_threshold(a)
assert abs(mass_exact/((T1/T0)/R_exact)**2 - 1) < 1e-3
cl_exact = classical_curie(a)

# Correlated fluctuations: nearest-neighbour simple-cubic coupling
W_zero = 2/np.sqrt(np.pi)*quad(lambda u: i0e(u*u/3)**3, 0, np.inf)[0]
W_class = quad(lambda u: 2*u*i0e(u*u/3)**3, 0, np.inf, limit=200)[0]
n = 64
c = np.cos(2*np.pi*(np.arange(n) + 0.5)/n)
gap = 1 - (c[:, None, None] + c[None, :, None] + c[None, None, :])/3
assert abs(np.mean(gap**-0.5) - W_zero) < 1e-3
assert abs(np.mean(1/gap) - W_class) < 2e-2


def lattice_variance(K):
    return quad(lambda u: np.exp(-(K - 1)*u*u)*i0e(u*u/3)**3,
                0, np.inf)[0]/np.sqrt(np.pi)


K_lat = brentq(lambda K: K - k - 3*b*lattice_variance(K), 1 + 1e-9, 3)
chi_lat = scale/(K_lat - 1)

# Field that lowers the 4 K Gaussian P/(eps0 E) by ten per cent
r4 = gaussian_stiffness(k, b, 0.05) - 1


def chord(y):
    return gaussian_stiffness(k, b, 0.05, y) - 1 - 2*b*y


y10 = brentq(lambda y: chord(y) - r4/0.9, 1e-10, 1.0)
E10 = chord(y10)*np.sqrt(y10)*J*length/charge
P10 = charge*np.sqrt(y10)*length/volume

ev_nm2 = 1e-18/sc.e
print(f"Inputs: T1 = {T1:.0f} K, T0 = {T0:.0f} K, C = {C:.0f} K")
print(f"Inputs: Z = {Z:.0f} e, mass = {mass_u:.0f} u, "
      f"cell edge = {edge_nm:.2f} nm")
print(f"T1/T0 = {T1/T0:.4f}; T1/2 - T0 = {T1/2-T0:.2f} K")
print(f"Quantum hbar*Omega = {sc.k*T1/sc.e*1e3:.3f} meV")
print(f"Coupling J = {J*ev_nm2:.3f} eV/nm^2")
print(f"Site stiffness k = {k_si*ev_nm2:.3f} eV/nm^2")
print(f"Quartic constant b = {b_si*1e-36/sc.e:.1f} eV/nm^4")
print(f"Softness (J-k)/J = {a:.4f}")
print(f"Zero-point rms at stiffness J = "
      f"{length/np.sqrt(2)*1e12:.2f} pm")
print("Susceptibilities: Barrett, Gaussian, exact mean field")
for T, th, cb, cg, ce, s in rows:
    print(f"T = {T:.0f} K: theta = {th:.3f} K, chi = {cb:.0f}, "
          f"{cg:.0f}, {ce:.0f}; s = {s:.3f}")
print(f"SI grid check, exact mean field at 4 K: chi = {chi_grid:.0f}")
print(f"Largest relative shift of chi_exact denominator, "
      f"basis 120 to 160: {basis_shift:.1e}")
print(f"Gaussian error ratio when b is halved: {err_ratio:.3f}")
print(f"Exact mean-field threshold T1/T0, softness 0.02: "
      f"{R_small[0]:.4f}")
print(f"Same, softness 0.04: {R_small[1]:.4f}")
print(f"Same, softness of the example: {R_exact:.4f}")
print(f"Exact classical Curie temperature / T0, softness 0.02: "
      f"{cl_small[0]:.4f}")
print(f"Same, softness of the example: {cl_exact:.4f}")
print(f"Threshold T1 / exact classical Curie temperature, example: "
      f"{R_exact/cl_exact:.4f}")
print(f"Mass factor that restores order, Gaussian: {mass_gauss:.4f}")
print(f"Mass factor that restores order, exact mean field (1 K): "
      f"{mass_exact:.4f}")
print(f"Ordered test case T0/T1 = {T0_test:.1f}, softness "
      f"{a_test:.2f}: Tc/T1 = {Tc_test:.4f}")
print(f"Scan, T1/T0 = 1.9, T/T1 = 0.02: mean displacement = "
      f"{order_below:.2f} length units")
print(f"Double well k/J = -0.5, T1/T0 = 2.02: mean displacement = "
      f"{double_well:.2f} length units")
print(f"Length unit sqrt(hbar/(m Omega)), example: "
      f"{length*1e12:.2f} pm")
print(f"Cubic lattice factor on zero-point variance: {W_zero:.4f}")
print(f"Cubic lattice factor on classical variance: {W_class:.4f}")
print(f"Lattice threshold T1/T0 = {2/W_zero:.4f}")
print(f"Lattice Gaussian chi at 0 K: {chi_lat:.0f}")
print(f"Gaussian field for 10% drop of P/(eps0 E) at 4 K: "
      f"{E10*1e-5:.3f} kV/cm")
print(f"Polarization at that field: {P10*100:.3f} uC/cm^2")
print("no test failed")
```

It prints:

```
Inputs: T1 = 80 K, T0 = 36 K, C = 80000 K
Inputs: Z = 7 e, mass = 24 u, cell edge = 0.39 nm
T1/T0 = 2.2222; T1/2 - T0 = 4.00 K
Quantum hbar*Omega = 6.894 meV
Coupling J = 27.286 eV/nm^2
Site stiffness k = 20.560 eV/nm^2
Quartic constant b = 19720.8 eV/nm^4
Softness (J-k)/J = 0.2465
Zero-point rms at stiffness J = 11.24 pm
Susceptibilities: Barrett, Gaussian, exact mean field
T = 4 K: theta = 40.000 K, chi = 20000, 22690, 42316; s = 0.137
T = 20 K: theta = 41.493 K, chi = 14565, 16872, 27723; s = 0.163
T = 40 K: theta = 52.521 K, chi = 4842, 6083, 8145; s = 0.279
T = 80 K: theta = 86.558 K, chi = 1582, 2283, 2840; s = 0.549
T = 150 K: theta = 153.539 K, chi = 681, 1155, 1400; s = 1.027
T = 300 K: theta = 301.776 K, chi = 301, 632, 756; s = 2.054
SI grid check, exact mean field at 4 K: chi = 42316
Largest relative shift of chi_exact denominator, basis 120 to 160: 1.1e-12
Gaussian error ratio when b is halved: 3.695
Exact mean-field threshold T1/T0, softness 0.02: 2.0088
Same, softness 0.04: 2.0173
Same, softness of the example: 2.0946
Exact classical Curie temperature / T0, softness 0.02: 1.0129
Same, softness of the example: 1.1276
Threshold T1 / exact classical Curie temperature, example: 1.8576
Mass factor that restores order, Gaussian: 1.2346
Mass factor that restores order, exact mean field (1 K): 1.1256
Ordered test case T0/T1 = 0.8, softness 0.25: Tc/T1 = 0.6820
Scan, T1/T0 = 1.9, T/T1 = 0.02: mean displacement = 0.30 length units
Double well k/J = -0.5, T1/T0 = 2.02: mean displacement = 0.55 length units
Length unit sqrt(hbar/(m Omega)), example: 15.89 pm
Cubic lattice factor on zero-point variance: 1.1154
Cubic lattice factor on classical variance: 1.5164
Lattice threshold T1/T0 = 1.7931
Lattice Gaussian chi at 0 K: 11982
Gaussian field for 10% drop of P/(eps0 E) at 4 K: 2.494 kV/cm
Polarization at that field: 4.510 uC/cm^2
no test failed
```
